\section*{Why doubling the unit cell leaves tunnelling decay constants unchanged}

\section{One oxide, two Bloch factors}

An electron tunnels through a crystalline gate oxide whose period along the tunnelling direction is $a=0.5$ nm. A calculation with one period per cell gives the Bloch factor $-0.318$ for the wave that decays into the film. A second calculation, for the same crystal at the same energy but with two periods per cell, gives $+0.101$. The sign has changed and the modulus is about three times smaller. If the second number is read as the change over 0.5 nm, the decay constant comes out twice too large, the tunnelling mass four times too large, and the tunnelling factor of a 3 nm film is $1.1\times10^{-12}$ instead of $1.1\times10^{-6}$.

Nothing in the oxide has changed, so one of these readings must be wrong. The cure is to divide by the length to which the factor belongs. It remains to explain why the real part of the wavevector does depend on the choice of cell, while the imaginary part does not.

\section{What a change of cell can alter}

Let the tunnelling axis be $x$. The energy $E$ is real and fixed, and so is the real transverse wavevector; both are the same in the two descriptions. A Bloch solution obeys
\begin{equation}
\psi(x+a)=\lambda\psi(x),\qquad \lambda=e^{ika},\qquad k=q+i\kappa .
\label{bloch}
\end{equation}
Since $|\lambda|=e^{-\kappa a}$, a positive $\kappa$ means decay towards positive $x$. The amplitude falls as $e^{-\kappa x}$ from cell to cell and the probability as $e^{-2\kappa x}$.

Because the crystal has period $a$, shifting a solution by $a$ gives another solution at the same energy. On the space of solutions, taken here to have finite dimension, the shift is therefore a matrix $T(a)$ whose eigenvalues are the factors $\lambda$. It has an inverse, the shift by $-a$, so no $\lambda$ is zero. Two successive shifts give
\begin{equation}
T(2a)=T(a)^2 .
\label{square}
\end{equation}
In a basis where $T(a)$ is upper triangular, its diagonal holds the $\lambda$, each repeated according to its multiplicity. The square is again upper triangular and its diagonal holds the $\lambda^2$. Hence the factors of the doubled cell are $\Lambda=\lambda^2$, with none added and none lost. The argument does not need $T(a)$ to be diagonalizable, so it also covers band edges, where two solutions merge.

Now write $\lambda=|\lambda|e^{i\theta}$ and solve for the wavevectors. With an arbitrary integer $n$,
\begin{align}
k&=\frac{\theta+2\pi n}{a}-\frac{i}{a}\ln|\lambda| ,\\
K&=\frac{2\theta+2\pi n}{2a}-\frac{i}{2a}\ln|\lambda|^2
  =\frac{\theta+\pi n}{a}-\frac{i}{a}\ln|\lambda| .
\label{logs}
\end{align}
The real part was defined up to multiples of $2\pi/a$ and is now defined up to multiples of $\pi/a$. This is folding. In the imaginary part the 2 from the squared modulus cancels the 2 from the doubled length:
\begin{equation}
\kappa=-\frac{\ln|\lambda|}{a}=-\frac{\ln|\Lambda|}{2a}.
\label{kappa}
\end{equation}

The same asymmetry can be seen in the wavefunction. Write $\psi=e^{ikx}u(x)$, where $u$ has the period of the cell. A factor may be moved from the exponential into $u$ if it has that period. In the doubled cell $e^{i\pi x/a}$ qualifies, since it returns to its value after $2a$; in the single cell it does not, since it changes sign after $a$. This new freedom shifts $q$ by $\pi/a$. A real exponential $e^{-\eta x}$ with $\eta\neq0$ has no period at all, so no choice of cell can hide decay inside $u$.

Some information is lost. The factors $\lambda$ and $-\lambda$ have the same square, so two waves with wavevectors $\pi/a$ apart become degenerate in the doubled cell. A solver may then return any mixture of them. Every such mixture is still multiplied by $\lambda^2$ over $2a$, so its decay constant is the common $\kappa$ of the two waves.

\section{Extra roots that are not waves}

With localized orbitals the doubled cell seems to contradict this count. Let each cell have $N$ orbitals, with Hamiltonian block $h$ and hopping block $t$ to the next cell. The amplitudes $c_n=\lambda^n c$ obey
\begin{equation}
\left[t\lambda^2+(h-E)\lambda+t^\dagger\right]c=0 .
\label{pencil}
\end{equation}
For invertible $t$ the determinant is a polynomial of degree $2N$ with a nonzero constant term, which gives $2N$ finite, nonzero factors. The doubled cell has $2N$ orbitals and an equation of the same form, hence $4N$ roots. Its determinant is
\begin{equation}
\det\begin{pmatrix}\Lambda(h-E)&\Lambda t+t^\dagger\\
\Lambda^2t+\Lambda t^\dagger&\Lambda(h-E)\end{pmatrix}
=\Lambda^N\det\begin{pmatrix}\Lambda(h-E)&\Lambda t+t^\dagger\\
\Lambda t+t^\dagger&h-E\end{pmatrix},
\end{equation}
because one $\Lambda$ can be taken out of each of the $N$ lower rows. The prefactor gives $N$ roots at zero. In the remaining determinant, the coefficient of $\Lambda^{2N}$ and the constant term are
\begin{equation}
\det\begin{pmatrix}h-E&t\\t&0\end{pmatrix}\neq0,\qquad
\det\begin{pmatrix}0&t^\dagger\\t^\dagger&h-E\end{pmatrix}\neq0,
\end{equation}
so it has $2N$ finite, nonzero roots, which are the squares found above. The $N$ roots still missing from $4N$ lie at infinity.

The extra roots arise because the hopping block of the doubled cell is singular: only the last period of one cell touches the first period of the next. A factor of zero would mean $\kappa=\infty$, but an invertible shift has no such eigenvalue. These roots belong to the matrix form of the problem and must be removed before decay constants are listed. For a three-orbital chain with randomly chosen blocks, the single cell gave 6 finite factors, and the doubled cell gave 6 finite, 3 zero and 3 infinite ones.

\section{A two-band barrier solved in both cells}

Take a chain of alternating anions and cations with site energies $-\Delta$ and $+\Delta$, measured from midgap. From here on $t$ is a number, the equal hopping between neighbours. The amplitudes $A_n$ and $B_n$ in cell $n$ obey
\begin{align}
(E+\Delta)A_n&=t(B_n+B_{n-1}),\\
(E-\Delta)B_n&=t(A_n+A_{n+1}).
\end{align}
For a Bloch solution the right-hand sides are $t(1+\lambda^{-1})B_n$ and $t(1+\lambda)A_n$. Multiplying the two equations and cancelling $A_nB_n$ gives
\begin{equation}
E^2-\Delta^2=t^2\left(2+\lambda+\lambda^{-1}\right)=4t^2\cos^2\frac{ka}{2}.
\label{bands}
\end{equation}
In the gap, $|E|<\Delta$, the left side is negative. Define $S=(\Delta^2-E^2)/t^2>0$. Then $\lambda+\lambda^{-1}=-(2+S)$, so $\lambda$ is real and negative. Setting $\lambda=-e^{-\kappa a}$ gives $2\cosh\kappa a=2+S$, or $4\sinh^2(\kappa a/2)=S$, and therefore
\begin{equation}
\kappa=\frac2a\,\mathrm{arsinh}\,s,\qquad s=\frac{\sqrt{\Delta^2-E^2}}{2t}.
\label{single}
\end{equation}
The negative sign of $\lambda$ means $q=\pi/a$.

Now solve the doubled cell from its own equations. To be able to distort the crystal later, let its two cations have energies $\Delta+\delta$ and $\Delta-\delta$, and define
\begin{equation}
g_1=\frac{t^2}{E-\Delta-\delta},\qquad g_2=\frac{t^2}{E-\Delta+\delta}.
\end{equation}
The cation equations give $tB_1=g_1(A_1+A_2)$ and $tB_2=g_2(A_2+\Lambda A_1)$. The anion equations are $(E+\Delta)A_1=t(B_1+\Lambda^{-1}B_2)$ and $(E+\Delta)A_2=t(B_1+B_2)$. Inserting the first pair into the second, with $X=E+\Delta-g_1-g_2$,
\begin{align}
XA_1&=(g_1+g_2\Lambda^{-1})A_2,\\
XA_2&=(g_1+g_2\Lambda)A_1 ,
\end{align}
and multiplying,
\begin{equation}
X^2=g_1^2+g_2^2+g_1g_2\left(\Lambda+\Lambda^{-1}\right).
\label{double}
\end{equation}
For the undistorted crystal, $\delta=0$ and $g_1=g_2=g$. Then $X/g=(E^2-\Delta^2)/t^2-2=-(S+2)$, and (\ref{double}) becomes
\begin{equation}
\Lambda+\Lambda^{-1}+2=(S+2)^2 .
\end{equation}
With $\Lambda=e^{-2\kappa a}$ the left side is $4\cosh^2\kappa a$, so $2\cosh\kappa a=2+S$. This is the single-cell condition again. The factor $\Lambda$ is now positive, and the gap that lay at $q=\pi/a$ appears at $K=0$.

\section{Numbers for a thin gate film}

Take a gap of 5.8 eV, so $\Delta=2.9$ eV, with $t=2.1$ eV and a film of $L=3$ nm. The electron enters 1.5 eV below the conduction edge, at $E=1.4$ eV. Then
\begin{equation}
s=\frac{\sqrt{2.9^2-1.4^2}}{4.2}=0.605,\qquad
\kappa=\frac{2}{0.5\ \mathrm{nm}}\,\mathrm{arsinh}(0.605)=2.29\ \mathrm{nm^{-1}} .
\end{equation}
The two Bloch factors from the opening give the same value:
\begin{equation}
-\frac{\ln 0.31801}{0.5\ \mathrm{nm}}=-\frac{\ln 0.10113}{1.0\ \mathrm{nm}}=2.291\ \mathrm{nm^{-1}} .
\end{equation}
The film holds six single cells or three doubled ones, and $|\lambda|^{2\cdot6}=|\Lambda|^{2\cdot3}=e^{-2\kappa L}=1.07\times10^{-6}$.

A third route uses no Bloch cell. Finite chains of 12 and 14 periods were joined to contacts of fixed level width 2 eV, and their transmissions were compared. The logarithm of the ratio, divided by twice the added length of 1 nm, gave $2.29136$ nm$^{-1}$, equal to the Bloch result to all printed digits.

For a propagating wave, folding is visible. At $E=4.0$ eV, equation (\ref{bands}) gives $q=3.42$ nm$^{-1}$. The zone of the doubled cell ends at $\pi/(2a)=3.14$ nm$^{-1}$, so the same wave is listed at $K=3.42-6.28=-2.86$ nm$^{-1}$. Its label has changed sign, yet it is the same wave and travels the same way.

None of this depends on localized orbitals. For the continuous potential $V_0\cos(2\pi x/a)$ with $V_0=0.2$ hartree and $a=5$ bohr, integrating the Schr\"odinger equation over one period at $E=0.19$ hartree gave $\lambda=-0.458$ and $\kappa=0.156$ bohr$^{-1}$. A plane-wave calculation for the doubled cell, at the purely imaginary wavevector $K=i\kappa$, has a level at this energy to within $5\times10^{-12}$ hartree. The single cell at $k=i\kappa$ misses it by 0.23 hartree, because its plane waves lack the components at odd multiples of $\pi/a$. The decay constant is shared; the real label is not.

\section{The tunnelling mass}

The tunnelling mass is defined here by the parabolic relation to the conduction edge,
\begin{equation}
m(E)=\frac{\hbar^2\kappa^2}{2(\Delta-E)} .
\label{mass}
\end{equation}
It contains $\kappa$ and an energy difference, both independent of the cell. With $\hbar^2/m_0=0.0762$ eV nm$^2$ it is $0.0762\times2.291^2/(2\times1.5)=0.133$ in units of the free mass $m_0$. Reading $\Lambda$ as a factor per $a$ doubles $\kappa$ and gives 0.533. The opposite slip, dividing $\ln|\lambda|$ by $2a$, halves $\kappa$ and gives a quarter of the correct mass.

The band-edge mass is also unchanged. Near the edge put $k=\pi/a+p$ in (\ref{bands}). Since $\cos^2(ka/2)=\sin^2(pa/2)\approx p^2a^2/4$,
\begin{equation}
E\approx\Delta+\frac{t^2a^2p^2}{2\Delta},\qquad m_{\mathrm{edge}}=\frac{\hbar^2\Delta}{t^2a^2}=0.200\,m_0 .
\end{equation}
In the doubled cell $p$ is measured from $K=0$ instead of $\pi/a$. A constant shift leaves the curvature alone, and the numerical curvature of the doubled-cell band gives the same 0.200. The curvature must be taken with respect to wavevector. With respect to the phase across the cell it would differ by a factor of four between the two descriptions.

The mass does depend on energy. Inserting (\ref{single}) and $\Delta-E=4t^2s^2/(\Delta+E)$ into (\ref{mass}) gives
\begin{equation}
m(E)=m_{\mathrm{edge}}\,\frac{\Delta+E}{2\Delta}\left(\frac{\mathrm{arsinh}\,s}{s}\right)^2 .
\end{equation}
At the conduction edge $s\to0$ and both factors tend to one. At midgap the first factor is one half and the second is below one, which gives $0.087\,m_0$. This variation belongs to the two-band barrier, and both cells reproduce it.

\section{When the period really doubles}

The argument needs a crystal that truly repeats after $a$. Suppose the cation levels alternate by $\pm\delta$. A shift by $a$ no longer turns solutions into solutions, $T(2a)$ is no longer the square of a one-period shift matrix, and $\kappa$ may change.

The clearest sign is at the new zone edge, $K=\pi/(2a)$, where $\Lambda=-1$. Equation (\ref{double}) becomes $X^2=(g_1-g_2)^2$, so $E+\Delta=2g_1$ or $E+\Delta=2g_2$, that is
\begin{equation}
(E+\Delta)(E-\Delta\mp\delta)=2t^2 .
\end{equation}
For $\delta=0$ both conditions give $E_0=\sqrt{\Delta^2+2t^2}=4.15$ eV: two folded bands cross and no gap opens. For small $\delta$, linearizing about $E_0$ gives $2E_0\,dE=\pm\delta(E_0+\Delta)$, and hence a gap
\begin{equation}
E_{\mathrm{gap}}\approx\delta\left(1+\frac{\Delta}{E_0}\right).
\end{equation}
For $\delta=0.3$ eV this is 0.51 eV, in agreement with the computed gap. In its middle $\kappa=0.48$ nm$^{-1}$, at an energy where the undistorted chain carries a propagating wave.

Deep in the main gap the effect is milder. Exchanging the two cations reverses $\delta$ but only moves the origin by one period, so $\kappa$ is even in $\delta$ and the linear change vanishes. At the entry energy $\kappa$ falls from 2.291 to 2.283 nm$^{-1}$, which raises the tunnelling factor of the 3 nm film by 5\%.

\section{Beside a real gate stack}

The gap, period and entry depth are rough values for hafnium dioxide on silicon, and the hopping was chosen to give an edge mass near $0.2\,m_0$. This edge mass is a model parameter, not a computed band mass of the oxide. The resulting $0.13\,m_0$ lies in the rough range of 0.1 to 0.2 used for this oxide; through (\ref{mass}), the two ends of that range differ by a factor of about 140 in the tunnelling factor of the 3 nm film. Real films break several assumptions. The largest effect sized here is a silicon dioxide interlayer: 0.5 nm with a 3.1 eV barrier and a mass of $0.5\,m_0$ multiplies the tunnelling factor by $1.7\times10^{-3}$. With the other settings held fixed, a 20\% larger edge mass multiplies it by 0.31, and a 0.5 V drop across the oxide (1.7 MV/cm) by 2.2, if $\kappa$ is averaged over the film and changes at the contacts are ignored. The contact prefactor in the finite chain is 1.27 for a level width of 2 eV, but it depends strongly on the contact: it is about 0.1 for a width of 0.5 eV and 3.7 for 5 eV, and it also changes with the site on which the chain ends. Moving both band edges of the oxide down by the midfilm image energy between ideal metal plates, 0.08 eV for a relative permittivity of 4, gives 1.26. This understates the image effect between such plates: the lowering is smallest at midfilm, and images normally raise the valence edge, which narrows the gap. At 358 K, one thermal energy more along the tunnelling direction gives 1.09. One thermal energy of transverse motion in silicon, with a transverse mass of $0.19\,m_0$ there and the edge mass in the oxide, raises the conduction edge of the oxide by 0.03 eV. If the valence edge is simply moved up with it, this gives 0.93 at fixed total energy. Transverse motion normally lowers the valence edge instead, which widens the gap and makes the reduction stronger. Adding the transverse energy to the total energy then offsets only part of it. The Boltzmann factor for passing over the barrier is below $10^{-21}$. Current through defects is left out and has not been sized; real films are also often polycrystalline or amorphous, and then have no strict period. The value $10^{-6}$ therefore describes an ideal film and does not predict a leakage current. These corrections change the barrier, its contacts or the electron that meets it. They do not make the decay constant of a given wave depend on how many periods along the tunnelling axis are drawn in the cell. Enlarging the cell across the film is a different matter: it folds other transverse wavevectors onto the same label, so more branches are listed there and the smallest listed $\kappa$ can change, although each wave keeps its own. The values for the chosen settings are in the numerical output below.

\section*{Calculated quantities}
\begin{verbatim}
Random 3-orbital chain, single cell: 6 finite factors
  doubled cell: finite, zero, infinite = 6 3 3
Continuous test (a.u.): a=5.0, V0=0.2, E=0.19
  lam = -0.45758, kappa = 0.15636 per bohr
  level miss at Re K=0, doubled cell: 4.6e-12 hartree
  level miss at Re k=0, single cell: 0.226 hartree
Film inputs: gap 5.8 eV, period 0.5 nm, hopping 2.1 eV
  thickness 3.0 nm = 6 cells, depth below edge 1.5 eV
  energy from midgap 1.40 eV
Bloch factor, single cell: -0.31801
Bloch factor, doubled cell: 0.10113
Roots, single cell (finite, zero, infinite): 2 1 1
Roots, doubled cell (finite, zero, infinite): 2 3 3
E (eV) | kappa single | kappa doubled (1/nm) | mass (m0)
  0.00 | 2.57939 | 2.57939 | 0.0874
  1.40 | 2.29136 | 2.29136 | 0.1334
  2.50 | 1.37261 | 1.37261 | 0.1795
kappa from finite-chain transmission: 2.29136 1/nm
Band-edge mass from doubled cell: 0.2004 m0
Exponent 2 kappa L: 13.748
Tunnelling factor exp(-2 kappa L): 1.070e-06
Wrong division by a: kappa 4.5827 1/nm
  wrong mass 0.5334 m0
  wrong tunnelling factor 1.144e-12
Propagating wave at 4.0 eV: q = 3.4214 1/nm
  folded K = -2.8618 1/nm, pi/a = 6.2832 1/nm
Zone-edge crossing without alternation: 4.1509 eV
Alternation +-0.3 eV: new gap 0.5095 eV
  its middle 4.1523 eV, kappa there 0.4753 1/nm
  kappa at entry energy 2.28258 1/nm
  tunnelling factor multiplied by 1.054
Neglected effects (multipliers of the tunnelling factor):
  contact prefactor, contact width 2 eV: 1.274
  oxide drop 0.5 V, field 1.67 MV/cm: 2.22
  energy raised by kT = 0.0309 eV at 358 K: 1.088
  over-barrier Boltzmann factor (absolute): 7.6e-22
  edge raised 0.0292 eV by transverse motion (Si mass 0.19 m0): 0.925
  edge mass 20% larger: 0.310
  midfilm image lowering 0.0832 eV (metal plates, eps 4.0): 1.26
  SiO2 interlayer 0.5 nm, 3.1 eV, 0.5 m0: 1.70e-03
\end{verbatim}
